# Building any N-mode unitary from two-mode interferometers: two constructive derivations: test program

```python
"""Result under test: every N-mode unitary U equals D M_K ... M_2 M_1 with
K = N(N-1)/2 Mach-Zehnder interferometers M on neighbouring modes and a
diagonal matrix D of output phases.  Light meets M_1 first; a_out = U a_in.
theta: half the internal phase; phi: external phase on the upper input.
cos(theta)^2 is the power that crosses from one mode to the other.
Modes are counted from 0 in the code and from 1 in the printed output."""
import numpy as np
from scipy.linalg import expm, block_diag
from scipy.stats import unitary_group

rng = np.random.default_rng(7)
COUPLER = expm(1j * np.pi / 4 * np.array([[0, 1], [1, 0]]))
ZERO = 1e-12  # amplitudes below this are treated as zero


def device(theta, phi):
    """Interferometer assembled from its physical parts."""
    inner = np.diag([np.exp(2j * theta), 1])
    outer = np.diag([np.exp(1j * phi), 1])
    return COUPLER @ inner @ COUPLER @ outer


def closed_form(theta, phi):
    """Derived closed form of the interferometer matrix."""
    s, c, e = np.sin(theta), np.cos(theta), np.exp(1j * phi)
    return 1j * np.exp(1j * theta) * np.array([[e * s, c], [e * c, -s]])


def embed(n, m, block):
    full = np.eye(n, dtype=complex)
    full[m:m + 2, m:m + 2] = block
    return full


def nulling_angles(u, v):
    if abs(u) < ZERO:
        return np.pi / 2, np.pi      # identity setting
    if abs(v) < ZERO:
        return 0.0, np.pi            # full crossing, phi is free
    theta = np.arctan2(abs(v), abs(u))
    phi = np.angle(u) - np.angle(v) + np.pi
    return theta, phi % (2 * np.pi)


def decompose(matrix):
    """Return settings (m, theta, phi), the final matrix and all stages."""
    work = np.array(matrix, dtype=complex)
    n = len(work)
    settings, stages = [], [work.copy()]
    for row in range(n - 1, 0, -1):
        for m in range(row):
            theta, phi = nulling_angles(work[row, m], work[row, m + 1])
            work = work @ embed(n, m, closed_form(theta, phi)).conj().T
            settings.append((m, theta, phi))
            stages.append(work.copy())
    return settings, work, stages


def build(n, settings, output_phases):
    """Send light through the physical mesh, first setting first."""
    total = np.eye(n, dtype=complex)
    for m, theta, phi in settings:
        total = embed(n, m, device(theta, phi)) @ total
    return np.diag(np.exp(1j * np.asarray(output_phases))) @ total


def fourier(n):
    k = np.arange(n)
    return np.exp(2j * np.pi * np.outer(k, k) / n) / np.sqrt(n)


def depth(settings, n):
    """Number of layers when each device is placed as early as possible."""
    busy = [0] * n
    for m, _, _ in settings:
        busy[m] = busy[m + 1] = max(busy[m], busy[m + 1]) + 1
    return max(busy)


# Closed form against the assembled device, and the identity setting
for _ in range(20):
    t, p = rng.uniform(0, 2 * np.pi, 2)
    assert np.allclose(device(t, p), closed_form(t, p), atol=1e-13)
assert np.allclose(device(np.pi / 2, np.pi), np.eye(2), atol=1e-13)

# Decompose and rebuild random and special unitaries
cases = [unitary_group.rvs(n, random_state=rng)
         for n in range(2, 11) for _ in range(5)]
random_count = len(cases)
cases += [np.eye(5), np.eye(6)[::-1], np.eye(5)[[2, 0, 4, 1, 3]],
          np.diag(np.exp(1j * rng.uniform(0, 6, 4))), fourier(8),
          block_diag(unitary_group.rvs(2, random_state=rng),
                     unitary_group.rvs(3, random_state=rng))]
worst = 0.0
for U in cases:
    n = len(U)
    settings, final, _ = decompose(U)
    assert len(settings) == n * (n - 1) // 2
    assert np.max(abs(final - np.diag(np.diag(final)))) < 1e-10
    assert np.allclose(abs(np.diag(final)), 1, atol=1e-10)
    rebuilt = build(n, settings, np.angle(np.diag(final)))
    worst = max(worst, np.max(abs(rebuilt - U)))
    assert depth(settings, n) == max(2 * n - 3, 1)
assert worst < 1e-10

# Partial sums of |U|^2 along the last row give the first N-1 crossing powers
for U in cases[:random_count]:
    n = len(U)
    settings, _, _ = decompose(U)
    partial = np.cumsum(abs(U[-1])**2)
    crossing = [np.cos(s[1])**2 for s in settings[:n - 1]]
    assert np.allclose(crossing, partial[:-1] / partial[1:], atol=1e-10)

# For a random non-unitary matrix only the lower triangle is cleared
G = rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4))
_, final_G, _ = decompose(G)
lower_G = np.max(abs(np.tril(final_G, -1)))
upper_G = np.max(abs(np.triu(final_G, 1)))
assert lower_G < 1e-10 and upper_G > 0.1


# Independent parameters: rank of the numerical Jacobian for four modes
def jacobian_rank(circuit, x):
    h, columns = 1e-5, []
    for k in range(len(x)):
        step = np.zeros(len(x))
        step[k] = h
        d = (circuit(x + step) - circuit(x - step)).ravel() / (2 * h)
        columns.append(np.concatenate([d.real, d.imag]))
    singular = np.linalg.svd(np.array(columns).T, compute_uv=False)
    return int(np.sum(singular > 1e-6))


def general_circuit(pairs, n):
    """Each pair carries an arbitrary two-mode unitary (4 parameters)."""
    def circuit(x):
        total = np.eye(n, dtype=complex)
        for k, m in enumerate(pairs):
            t, p, a, b = x[4 * k:4 * k + 4]
            block = np.diag(np.exp([1j * a, 1j * b])) @ device(t, p)
            total = embed(n, m, block) @ total
        return np.diag(np.exp(1j * x[4 * len(pairs):])) @ total
    return circuit


N4 = 4
pairs = [s[0] for s in decompose(fourier(N4))[0]]
K4 = len(pairs)


def mesh(x):
    chosen = [(m, x[2 * k], x[2 * k + 1]) for k, m in enumerate(pairs)]
    return build(N4, chosen, x[2 * K4:])


x_mesh = rng.uniform(0.3, 1.2, 2 * K4 + N4)
rank_mesh = jacobian_rank(mesh, x_mesh)
x_full = rng.uniform(0.3, 1.2, 4 * K4 + N4)
rank_full = jacobian_rank(general_circuit(pairs, N4), x_full)
x_less = rng.uniform(0.3, 1.2, 4 * (K4 - 1) + N4)
rank_less = jacobian_rank(general_circuit(pairs[1:], N4), x_less)
assert rank_mesh == rank_full == N4**2
assert rank_less == N4 + 2 * (K4 - 1) < N4**2


# Worked example: three-mode Fourier interferometer
def show(z):
    re, im = np.round(z.real, 4) + 0.0, np.round(z.imag, 4) + 0.0
    return f"{re:8.4f}{im:+.4f}i"


def degrees(angle):
    return np.round(np.degrees(angle), 3) % 360


F = fourier(3)
settings, final, stages = decompose(F)
phases = np.angle(np.diag(final))
rebuilt = build(3, settings, phases)
error = np.max(abs(rebuilt - F))
assert error < 1e-12
assert np.allclose(abs(rebuilt[:, 0])**2, 1 / 3, atol=1e-12)

print("Three-mode Fourier interferometer (matrix entries: no unit)")
for k, stage in enumerate(stages):
    print(f"Matrix after {k} nulling steps:")
    for line in stage:
        print("  " + "  ".join(show(z) for z in line))
print("Interferometers in the order met by the light:")
for k, (m, t, p) in enumerate(settings, 1):
    print(f"  M{k} modes {m+1},{m+2}: theta = {degrees(t):.3f} deg, "
          f"internal phase 2 theta = {degrees(2*t):.3f} deg,")
    print(f"     external phase phi = {degrees(p):.3f} deg, "
          f"crossing power = {np.cos(t)**2:.4f}")
for k, a in enumerate(phases, 1):
    print(f"Output phase of mode {k}: {degrees(a):.3f} deg")
print(f"Largest rebuilding error, example: {error:.1e}")
print("Output probabilities, photon into mode 1:",
      " ".join(f"{q:.4f}" for q in abs(rebuilt[:, 0])**2))
print("Layers in the three-mode mesh:", depth(settings, 3))
print("General tests")
print(f"Unitaries tested: {len(cases)} ({random_count} random), "
      f"modes {min(map(len, cases))} to {max(map(len, cases))}")
print(f"Largest rebuilding error, all tests: {worst:.1e}")
print(f"Non-unitary 4x4 matrix: largest entry below diagonal "
      f"{lower_G:.1e}, above {upper_G:.2f}")
print(f"Four modes, {K4} interferometers: mesh parameters {len(x_mesh)}, "
      f"independent {rank_mesh}")
print(f"Four modes, {K4} general two-mode elements in this mesh: parameters "
      f"{len(x_full)}, independent {rank_full}")
print(f"Four modes, {K4-1} of these elements (first left out): parameters "
      f"{len(x_less)}, independent {rank_less}")
print("OK")
```

Printed output:

```
Three-mode Fourier interferometer (matrix entries: no unit)
Matrix after 0 nulling steps:
    0.5774+0.0000i    0.5774+0.0000i    0.5774+0.0000i
    0.5774+0.0000i   -0.2887+0.5000i   -0.2887-0.5000i
    0.5774+0.0000i   -0.2887-0.5000i   -0.2887+0.5000i
Matrix after 1 nulling steps:
   -0.1830-0.6830i    0.3943-0.1057i    0.5774+0.0000i
    0.5000-0.5000i   -0.2887-0.2887i   -0.2887-0.5000i
    0.0000+0.0000i    0.2113-0.7887i   -0.2887+0.5000i
Matrix after 2 nulling steps:
   -0.1830-0.6830i   -0.4082-0.5774i    0.0000+0.0000i
    0.5000-0.5000i   -0.2959+0.6422i    0.0000+0.0000i
    0.0000+0.0000i    0.0000+0.0000i   -0.9958+0.0918i
Matrix after 3 nulling steps:
   -0.1691+0.9856i    0.0000+0.0000i    0.0000+0.0000i
    0.0000+0.0000i   -0.9381+0.3464i    0.0000+0.0000i
    0.0000+0.0000i    0.0000+0.0000i   -0.9958+0.0918i
Interferometers in the order met by the light:
  M1 modes 1,2: theta = 45.000 deg, internal phase 2 theta = 90.000 deg,
     external phase phi = 300.000 deg, crossing power = 0.5000
  M2 modes 2,3: theta = 35.264 deg, internal phase 2 theta = 70.529 deg,
     external phase phi = 345.000 deg, crossing power = 0.6667
  M3 modes 1,2: theta = 45.000 deg, internal phase 2 theta = 90.000 deg,
     external phase phi = 20.264 deg, crossing power = 0.5000
Output phase of mode 1: 99.736 deg
Output phase of mode 2: 159.736 deg
Output phase of mode 3: 174.736 deg
Largest rebuilding error, example: 4.4e-16
Output probabilities, photon into mode 1: 0.3333 0.3333 0.3333
Layers in the three-mode mesh: 3
General tests
Unitaries tested: 51 (45 random), modes 2 to 10
Largest rebuilding error, all tests: 8.3e-16
Non-unitary 4x4 matrix: largest entry below diagonal 9.5e-16, above 1.50
Four modes, 6 interferometers: mesh parameters 16, independent 16
Four modes, 6 general two-mode elements in this mesh: parameters 28, independent 16
Four modes, 5 of these elements (first left out): parameters 24, independent 14
OK
```
